# Integrating gap-state weight on a complex contour: window, points and broadening: verification in Python

```python
"""
Result under test: the spectral weight (per spin) of layer l between two gap
energies E1 and E2,
    W_l = -(1/pi) Im  integral_{E1}^{E2} G_ll(E + i0) dE,
equals the same integral of G_ll(z) along the upper semicircle from E1 to E2.
Model: semi-infinite metal chain (level METAL_LEVEL, hopping METAL_HOP) joined
by hopping COUPLE to a semi-infinite semiconductor whose layers 1, 2, 3, ...
have levels -HALF_GAP, +HALF_GAP, -HALF_GAP, ... and hopping HOP.
Energies are in eV from midgap, lengths in angstrom. 'shift' raises the level
of layer 1 and creates an interface level. G is the retarded Green function.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

HALF_GAP, HOP, SPACING, CELL = 0.55, 1.2, 1.36, 3.84
METAL_LEVEL, METAL_HOP, COUPLE = -1.0, 3.0, 1.8
E1, E2, LAYERS = -0.40, 0.30, 40


def metal_surface(z, level=METAL_LEVEL):
    w = np.asarray(z, complex) - level
    root = np.sqrt(w - 2 * METAL_HOP) * np.sqrt(w + 2 * METAL_HOP)
    return (w - root) / (2 * METAL_HOP**2)


def layer_green(z, gap=HALF_GAP, hop=HOP, couple=COUPLE, shift=0.0,
                metal=METAL_LEVEL):
    """Diagonal Green function of layers 1..LAYERS (first array axis)."""
    z = np.asarray(z, complex)
    b = 2 - (z**2 - gap**2) / hop**2
    root = np.sqrt(b**2 - 4)
    r1, r2 = (-b + root) / 2, (-b - root) / 2
    x = 1 / np.where(abs(r1) > abs(r2), r1, r2)      # decaying Bloch factor
    sigma_left = couple**2 * metal_surface(z, metal)
    result = []
    for layer in range(1, LAYERS + 1):
        bulk_level = -gap if layer % 2 else gap
        level = bulk_level + (shift if layer == 1 else 0.0)
        sigma_right = hop**2 * (1 + x) / (z + bulk_level)
        result.append(1 / (z - level - sigma_left - sigma_right))
        sigma_left = hop**2 / (z - level - sigma_left)
    return np.array(result)


def semicircle(e1, e2, n, **kw):
    """Complex integral of G dz from e1 to e2 over the upper semicircle."""
    s, w = np.polynomial.legendre.leggauss(n)
    phase = np.exp(1j * np.pi * (s + 1) / 2)
    mid, radius = (e1 + e2) / 2, (e2 - e1) / 2
    return layer_green(mid + radius * phase, **kw) @ (
        -1j * radius * phase * w * np.pi / 2)


def simpson_rule(e1, e2, n=20001):
    w = np.ones(n)
    w[1:-1:2], w[2:-1:2] = 4, 2
    return np.linspace(e1, e2, n), w * (e2 - e1) / (n - 1) / 3


def real_dense(e1, e2, eta=0.0, **kw):
    e, w = simpson_rule(e1, e2)
    return layer_green(e + 1j * eta, **kw) @ w


def real_gauss(e1, e2, n, **kw):
    s, w = np.polynomial.legendre.leggauss(n)
    return layer_green((e1 + e2) / 2 + (e2 - e1) / 2 * s, **kw) @ (
        w * (e2 - e1) / 2)


def weight(integral):
    return -integral.imag / np.pi


def finite_chain(n_metal, n_semi, shift=0.0):
    levels = np.where(np.arange(n_semi) % 2 == 0, -HALF_GAP, HALF_GAP)
    levels[0] += shift
    diag = np.concatenate([np.full(n_metal, METAL_LEVEL), levels])
    off = -np.concatenate([np.full(n_metal - 1, METAL_HOP), [COUPLE],
                           np.full(n_semi - 1, HOP)])
    return diag, off


def dense_matrix(diag, off):
    return np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)


# --- Green function against the inverse of an explicit Hamiltonian
z_test = 0.1 + 0.3j
h = dense_matrix(*finite_chain(400, 200))
inverse = np.linalg.inv(z_test * np.eye(600) - h)
green_error = np.max(abs(np.diag(inverse)[400:400 + LAYERS]
                         - layer_green(np.array([z_test]))[:, 0]))
assert green_error < 1e-10

# --- semicircle against dense real-axis quadrature
dense = real_dense(E1, E2)
W = weight(dense)
contour_gap = np.max(abs(weight(semicircle(E1, E2, 48)) - W))
assert contour_gap < 1e-12

# --- weights against a sum over eigenstates of a long finite chain;
# a level may be miscounted by up to one half at each end of the window
diag, off = finite_chain(4000, 80)
levels, states = eigh_tridiagonal(diag, off, select='v', select_range=(E1, E2))
level_weights = states[4000:4012]**2
W_states = level_weights.sum(axis=1)
assert np.all(abs(W_states - W[:12]) < 1.05 * level_weights.max(axis=1))

# --- gap-state formula with g of an isolated semiconductor from a matrix
e_test = 0.1
diag, off = finite_chain(1, 200)
h_semi = dense_matrix(diag[1:], off[1:])
g_col = np.linalg.solve(e_test * np.eye(200) - h_semi, np.eye(200)[:, 0])
gm = metal_surface(e_test)
A_formula = (g_col[:LAYERS]**2 * COUPLE**2 * (-gm.imag) / np.pi
             / abs(1 - COUPLE**2 * gm * g_col[0])**2)
A_test = -layer_green(np.array([e_test]))[:, 0].imag / np.pi
assert np.allclose(A_formula, A_test, rtol=1e-7, atol=0)


# --- decay law and depth dependence of the decay length
def decay_length(energy, hop=HOP):
    q = np.arcsinh(np.sqrt(HALF_GAP**2 - energy**2) / (2 * hop)) / SPACING
    return 1 / (2 * q)


assert np.allclose(A_test[2:] / A_test[:-2],
                   np.exp(-2 * SPACING / decay_length(e_test)), rtol=1e-7)
local_length = -2 * SPACING / np.log(W[2:] / W[:-2])
assert (decay_length(0) < local_length[0] < local_length[-1]
        < decay_length(E1))

# --- convergence rate from the band edges mapped to the angle variable
mid, radius = (E1 + E2) / 2, (E2 - E1) / 2
edges = np.array([1 - 2j / np.pi * np.log((HALF_GAP + mid) / radius),
                  -1 - 2j / np.pi * np.log((HALF_GAP - mid) / radius)])
root = np.sqrt(edges**2 - 1)
rho = np.min(np.maximum(abs(edges + root), abs(edges - root)))
err = {n: abs(semicircle(E1, E2, n) - dense) for n in (12, 24)}
rate_measured = np.log(err[12][0] / err[24][0]) / 12
rate_predicted = 2 * np.log(rho)
assert 0.9 < rate_measured / rate_predicted < 1.25
err_real12 = abs(real_gauss(E1, E2, 12) - dense)[0]
assert err_real12 < err[12][0]
nodes = (8, 16, 32)
rel = {n: abs(weight(semicircle(E1, E2, n)) - W) / W for n in nodes}
assert rel[16][-1] > 100 * rel[16][0]

# --- finite broadening adds a weight that does not decay with depth
eta, deep = 1e-3, 29
W_eta = weight(real_dense(E1, E2, eta=eta))[deep]
ends = layer_green(np.array([E1, E2]))[deep].real
false_weight = eta / np.pi * (ends[0] - ends[1])
assert abs(W_eta - W[deep] - false_weight) < 1e-3 * false_weight

# --- narrow interface resonance inside the window, then at its end
res = dict(couple=0.10, shift=1.5)
grid = np.linspace(E1, E2, 70001)
A_res = -layer_green(grid, **res)[0].imag / np.pi
peak = grid[np.argmax(A_res)]
above = grid[A_res > A_res.max() / 2]
width = above[-1] - above[0]
W_res = weight(real_dense(E1, E2, **res))[0]
res_arc = abs(weight(semicircle(E1, E2, 16, **res))[0] - W_res)
res_line = abs(weight(real_gauss(E1, E2, 16, **res))[0] - W_res)
W_end = weight(real_dense(E1, peak, **res))[0]
res_end = abs(weight(semicircle(E1, peak, 16, **res))[0] - W_end)
assert res_line > 0.05 and res_arc < 1e-4 and res_end > 100 * res_arc

# --- true bound state: uncoupled interface level
diag, off = finite_chain(1, 200, shift=1.5)
vals, vecs = eigh_tridiagonal(diag[1:], off[1:])
inside = np.where((vals > E1) & (vals < E2))[0]
assert len(inside) == 1
W_bound = weight(semicircle(E1, E2, 48, couple=0.0, shift=1.5))
assert np.max(abs(W_bound[:10] - vecs[:10, inside[0]]**2)) < 1e-10
W_bound_line = weight(real_gauss(E1, E2, 48, couple=0.0, shift=1.5))[0]
assert abs(W_bound_line) < 1e-12

# --- effective mass, checked on the curvature of the Bloch bands
h2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20        # eV angstrom^2
curvature = 2 * HOP**2 * SPACING**2 / HALF_GAP
mass = h2m / curvature


def upper_band(dk):
    k = np.pi / (2 * SPACING) + dk
    c = -HOP * (1 + np.exp(-2j * k * SPACING))
    return np.linalg.eigvalsh([[-HALF_GAP, c], [np.conj(c), HALF_GAP]])[1]


step = 2e-3
numeric = (upper_band(step) + upper_band(-step) - 2 * upper_band(0)) / step**2
assert abs(numeric / 2 / curvature - 1) < 1e-3


# --- neglected effect: lateral momentum
def lateral(n):
    k = 2 * np.pi * (np.arange(n) + 0.5) / n
    s = (2 - np.cos(k)[:, None] - np.cos(k)[None, :]).reshape(-1, 1)
    kw = dict(gap=HALF_GAP + 2 * curvature / CELL**2 * s,
              metal=METAL_LEVEL + 0.5 * s)
    w = weight(semicircle(E1, E2, 32, **kw)).mean(axis=1)
    a = -layer_green(np.array([0.0]), **kw)[:, :, 0].imag / np.pi
    return w, a.mean(axis=1)


W_lat, A_lat = lateral(24)
W_coarse, A_coarse = lateral(12)
assert abs(W_coarse.sum() / W_lat.sum() - 1) < 0.01
assert abs(A_coarse.sum() / A_lat.sum() - 1) < 0.01

# --- neglected effect: anisotropic mass (rough light and heavy values)
masses = (0.2, 0.9)
hops = [np.sqrt(HALF_GAP * h2m / m / 2) / SPACING for m in masses]
mass_lengths = [decay_length(0, t) for t in hops]
mass_W10 = [weight(semicircle(E1, E2, 48, hop=t))[9] for t in hops]

# --- neglected effect: Fermi smearing with the Fermi level at E2
kT = sc.k * 300 / sc.e
e, w = simpson_rule(E1, 0.54)
A1 = -layer_green(e)[0].imag / np.pi
thermal_change = (A1 * expit(-(e - E2) / kT)) @ w / W[0] - 1

# --- neglected effect: dipole feedback of the gap-state charge
depth = SPACING * np.arange(1, LAYERS + 1)
density = 2 * A_lat.sum() / CELL**2                  # 1/(eV angstrom^2)
centroid = (depth * A_lat).sum() / A_lat.sum()
eps_r = 12.0
e2_eps = sc.e / sc.epsilon_0 * 1e10 / eps_r          # eV angstrom
feedback = e2_eps * density * centroid
sheet = 2 * A_lat / CELL**2
plane_fields = e2_eps * np.cumsum(sheet[::-1])[::-1]
assert abs((plane_fields * SPACING).sum() / feedback - 1) < 1e-10
surviving = 1 / (1 + feedback)

# --- neglected effect: depletion field
doping, bending = 1e18, 0.6                          # cm^-3, eV
eps = eps_r * sc.epsilon_0
field = np.sqrt(2 * sc.e * doping * 1e6 * bending / eps)
dep_width = eps * field / (sc.e * doping * 1e6)
pos, wpos = simpson_rule(0, dep_width, 101)
assert abs((field - sc.e * doping * 1e6 * pos / eps) @ wpos / bending - 1) < 1e-9
field_drop = field * centroid * 1e-10

print(f"half gap {HALF_GAP} eV, semiconductor hopping {HOP} eV")
print(f"layer spacing {SPACING} A, surface cell side {CELL} A")
print(f"metal level {METAL_LEVEL} eV, metal hopping {METAL_HOP} eV")
print(f"interface hopping {COUPLE} eV")
print(f"window {E1:.2f} to {E2:.2f} eV, centre {mid:.2f}, radius {radius:.2f} eV")
print(f"max error of G against matrix inverse {green_error:.1e} 1/eV")
for layer in (1, 2, 3, 4, 6, 10, 20, 30, 40):
    print(f"weight per spin, layer {layer}: {W[layer - 1]:.6e}")
print(f"sum of weights, layers 1-{LAYERS}: {W.sum():.6f}")
print(f"max |semicircle(48) - dense real axis|: {contour_gap:.1e}")
print(f"finite chain: {len(levels)} levels in window")
print(f"finite chain weight, layer 1: {W_states[0]:.5f}")
print(f"largest single-level weight, layer 1: {level_weights[0].max():.5f}")
print(f"density decay length at midgap {decay_length(0):.3f} A")
print(f"density decay length at E1 {decay_length(E1):.3f} A")
print(f"local decay length of W, layers 1-3: {local_length[0]:.3f} A")
print(f"local decay length of W, layers 38-40: {local_length[-1]:.3f} A")
print(f"ellipse parameter rho {rho:.4f}")
print(f"error rate per node: predicted {rate_predicted:.3f}")
print(f"error rate per node: measured {rate_measured:.3f}")
print(f"12 nodes, layer 1, semicircle integral error {err[12][0]:.1e}")
print(f"12 nodes, layer 1, real-axis Gauss integral error {err_real12:.1e}")
for n in nodes:
    print(f"{n} nodes, relative error: layer 1 {rel[n][0]:.1e}, "
          f"layer 40 {rel[n][-1]:.1e}")
print(f"layer 30 weight with 1 meV broadening {W_eta:.4e}")
print(f"layer 30 false weight from end-point formula {false_weight:.4e}")
print(f"resonance: coupling {res['couple']} eV, level shift {res['shift']} eV")
print(f"resonance: peak {peak:.5f} eV, full width {width * 1e3:.3f} meV")
print(f"resonance: layer 1 weight {W_res:.6f}")
print(f"resonance, 16 nodes: semicircle error {res_arc:.1e}")
print(f"resonance, 16 nodes: real-axis Gauss error {res_line:.1e}")
print(f"window ending on peak, 16 nodes: semicircle error {res_end:.1e}")
print(f"bound state: energy {vals[inside[0]]:.5f} eV")
print(f"bound state: layer 1 semicircle weight {W_bound[0]:.6f}")
print(f"bound state: layer 1 real-axis weight {abs(W_bound_line):.1e}")
print(f"effective mass along the normal {mass:.3f} m_e")
print(f"lateral average: layer 1 weight {W_lat[0]:.5f}, sum {W_lat.sum():.5f}")
for m, length, w10 in zip(masses, mass_lengths, mass_W10):
    print(f"mass {m} m_e: midgap length {length:.2f} A, layer 10 weight {w10:.2e}")
print(f"layer 10 weight at the example's own mass {W[9]:.2e}")
print(f"300 K smearing at E2: layer 1 weight change {100 * thermal_change:.2f} %")
print(f"midgap density, both spins {density:.4f} 1/(eV A^2)")
print(f"the same density {density * 1e16:.2e} 1/(eV cm^2)")
print(f"centroid depth of gap states {centroid:.2f} A")
print(f"dipole feedback {feedback:.2f} (permittivity {eps_r:.0f})")
print(f"surviving share of a level offset {surviving:.3f}")
print(f"depletion: doping {doping:.0e} cm^-3, bending {bending} eV")
print(f"depletion: field {field * 1e-8:.3f} MV/cm")
print(f"depletion: drop over centroid depth {field_drop * 1e3:.1f} meV")
print("checks complete")
```

Printed output:

```
half gap 0.55 eV, semiconductor hopping 1.2 eV
layer spacing 1.36 A, surface cell side 3.84 A
metal level -1.0 eV, metal hopping 3.0 eV
interface hopping 1.8 eV
window -0.40 to 0.30 eV, centre -0.05, radius 0.35 eV
max error of G against matrix inverse 1.8e-16 1/eV
weight per spin, layer 1: 9.654879e-02
weight per spin, layer 2: 4.864396e-02
weight per spin, layer 3: 4.259919e-02
weight per spin, layer 4: 2.082606e-02
weight per spin, layer 6: 8.950131e-03
weight per spin, layer 10: 1.673870e-03
weight per spin, layer 20: 2.765195e-05
weight per spin, layer 30: 5.342452e-07
weight per spin, layer 40: 1.233926e-08
sum of weights, layers 1-40: 0.258851
max |semicircle(48) - dense real axis|: 6.0e-16
finite chain: 151 levels in window
finite chain weight, layer 1: 0.09678
largest single-level weight, layer 1: 0.00118
density decay length at midgap 2.993 A
density decay length at E1 4.341 A
local decay length of W, layers 1-3: 3.324 A
local decay length of W, layers 38-40: 3.679 A
ellipse parameter rho 1.6242
error rate per node: predicted 0.970
error rate per node: measured 1.055
12 nodes, layer 1, semicircle integral error 3.2e-08
12 nodes, layer 1, real-axis Gauss integral error 6.2e-13
8 nodes, relative error: layer 1 5.8e-06, layer 40 1.8e+02
16 nodes, relative error: layer 1 1.0e-09, layer 40 8.0e-05
32 nodes, relative error: layer 1 1.1e-15, layer 40 7.2e-09
layer 30 weight with 1 meV broadening 1.8863e-04
layer 30 false weight from end-point formula 1.8810e-04
resonance: coupling 0.1 eV, level shift 1.5 eV
resonance: peak -0.00203 eV, full width 2.400 meV
resonance: layer 1 weight 0.365428
resonance, 16 nodes: semicircle error 4.9e-11
resonance, 16 nodes: real-axis Gauss error 3.2e-01
window ending on peak, 16 nodes: semicircle error 9.5e-05
bound state: energy -0.00223 eV
bound state: layer 1 semicircle weight 0.366328
bound state: layer 1 real-axis weight 0.0e+00
effective mass along the normal 0.393 m_e
lateral average: layer 1 weight 0.02463, sum 0.03501
mass 0.2 m_e: midgap length 4.18 A, layer 10 weight 3.29e-03
mass 0.9 m_e: midgap length 2.00 A, layer 10 weight 3.74e-04
layer 10 weight at the example's own mass 1.67e-03
300 K smearing at E2: layer 1 weight change -0.23 %
midgap density, both spins 0.0064 1/(eV A^2)
the same density 6.41e+13 1/(eV cm^2)
centroid depth of gap states 2.10 A
dipole feedback 0.20 (permittivity 12)
surviving share of a level offset 0.831
depletion: doping 1e+18 cm^-3, bending 0.6 eV
depletion: field 0.425 MV/cm
depletion: drop over centroid depth 8.9 meV
checks complete
```
